# Carrier heating by Auger recombination: leading estimate and first corrections: a program that tests the result

```python
"""
Result under test: Auger heating power density P = Eg * C * n**3, for n = p.
n: electron density = hole density; C: total Auger coefficient (eeh + ehh);
Eg: gap; R = C*n**3: pairs lost per volume and time; tau_A = 1/(C*n**2).
Each lost pair adds Eg to the total kinetic energy of the carriers.
Silicon values marked rough only size neglected effects; they are not results.
"""
from itertools import combinations
from math import exp, pi, sqrt
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.spatial import cKDTree

# Chosen inputs
density = 1e19             # cm^-3
auger_coefficient = 1e-30  # cm^6/s
gap = 1.0                  # eV
temperature = 300.0        # K
thickness_nm = 220.0
charge = const.e
k_ev = const.k / const.e

rate = auger_coefficient * density**3
power = rate * gap * charge
lifetime = 1 / (auger_coefficient * density**2)
stored = density * gap * charge

# Test of the rate law: count close triples among uncorrelated random points
rng = np.random.default_rng(12)


def mean_triples(electrons, holes, radius=0.05, repeats=300):
    total = 0
    for _ in range(repeats):
        e_points = rng.random((electrons, 3))
        h_points = rng.random((holes, 3))
        e_tree = cKDTree(e_points, boxsize=1.0)
        h_tree = cKDTree(h_points, boxsize=1.0)
        near_e = e_tree.query_ball_point(e_points, radius, return_length=True) - 1
        near_h = h_tree.query_ball_point(e_points, radius, return_length=True)
        total += np.sum(near_e * near_h)
    return total / repeats


triples_base = mean_triples(1000, 1000)
ratio_both = mean_triples(2000, 2000) / triples_base
ratio_electrons = mean_triples(2000, 1000) / triples_base
assert abs(ratio_both / 8 - 1) < 0.05       # sampling noise is about 1 percent
assert abs(ratio_electrons / 4 - 1) < 0.05

# Test of energy per lost pair: exact dynamics of three interacting electrons.
# Three valence levels and eight conduction levels; neutral means three electrons.
hole_depth = np.array([0.0, 0.05, 0.10])
electron_kinetic = np.array([0.0, 0.05, 0.10, 1.0, 1.05, 1.10, 1.15, 1.20])
level_energy = np.concatenate((-hole_depth, gap + electron_kinetic))
n_levels = len(level_energy)
states = list(combinations(range(n_levels), 3))
pairs = list(combinations(range(n_levels), 2))
pair_index = {pair: i for i, pair in enumerate(pairs)}
decomposition = np.zeros((len(pairs) * n_levels, len(states)))
for column, (a, b, c) in enumerate(states):
    for pair, rest, sign in (((a, b), c, 1), ((a, c), b, -1), ((b, c), a, 1)):
        decomposition[pair_index[pair] * n_levels + rest, column] = sign
bare_energy = np.array([sum(level_energy[list(s)]) for s in states])
pair_number = np.array([sum(level >= 3 for level in s) for s in states])
kinetic = np.array([
    sum(electron_kinetic[level - 3] for level in s if level >= 3)
    + sum(hole_depth[level] for level in range(3) if level not in s)
    for s in states])
start = states.index((2, 3, 4))
lost_pairs = 0.0
kinetic_gain = 0.0
coupling = 1e-4            # eV, small beside the level spacing
samples = 20
for _ in range(samples):
    random_matrix = rng.normal(size=(len(pairs), len(pairs)))
    two_body = coupling * (random_matrix + random_matrix.T) / 2
    interaction = decomposition.T @ np.kron(two_body, np.eye(n_levels)) @ decomposition
    _, vectors = np.linalg.eigh(np.diag(bare_energy) + interaction)
    # Long-time average of the state occupations, from the eigenvectors
    occupation = (vectors**2) @ (vectors[start]**2)
    lost_pairs += (pair_number[start] - occupation @ pair_number) / samples
    kinetic_gain += (occupation @ kinetic - kinetic[start]) / samples
energy_per_pair = kinetic_gain / lost_pairs
assert lost_pairs > 0.1
assert abs(energy_per_pair - gap) < 0.005   # allowance for interaction energy

# Test of power: stored energy lost in a short time, solved in SI units
c_si = auger_coefficient * 1e-12
n_si = density * 1e6
short_time = 1e-4 * lifetime
short = solve_ivp(lambda t, y: [-c_si * y[0]**3], (0, short_time), [n_si],
                  rtol=1e-11, atol=1e10)
power_numeric = (n_si - short.y[0, -1]) * gap * charge / short_time * 1e-6
assert abs(power_numeric / power - 1) < 1e-3   # density falls slightly meanwhile

# Test of decay, released heat and time at which the power has halved
half_time = lifetime * (2**(2 / 3) - 1) / 2


def decay(t, y):
    events = auger_coefficient * y[0]**3
    return [-events, events * gap * charge]


def density_at(t):
    return density / sqrt(1 + 2 * t / lifetime)


for end in (half_time, lifetime, 10 * lifetime):
    solution = solve_ivp(decay, (0, end), [density, 0.0],
                         rtol=1e-10, atol=[1e7, 1e-12])
    n_end, heat_end = solution.y[:, -1]
    assert abs(n_end / density_at(end) - 1) < 1e-6
    assert abs(heat_end / (gap * charge * (density - density_at(end))) - 1) < 1e-6
    if end == half_time:
        assert abs((n_end / density)**3 - 0.5) < 1e-6
heat_one_lifetime = gap * charge * (density - density_at(lifetime))

# Fermi-Dirac energy of parabolic bands; rough silicon density-of-states masses
mass_e, mass_h = 1.1, 1.0


def fermi_integral(order, eta):
    return quad(lambda y: 2 * y**(2 * order + 1) / (1 + exp(y * y - eta)),
                0, 8, epsabs=0, epsrel=1e-10, limit=200)[0]


def band_state(n_cm, temp, mass):
    """Return reduced Fermi level and mean kinetic energy in eV."""
    scale = 2 * (mass * const.m_e * const.k * temp
                 / (2 * pi * const.hbar**2))**1.5 * 1e-6
    target = n_cm / scale * sqrt(pi) / 2
    eta = brentq(lambda x: fermi_integral(0.5, x) / target - 1, -20, 20)
    return eta, k_ev * temp * fermi_integral(1.5, eta) / fermi_integral(0.5, eta)


def pair_kinetic(n_cm, temp):
    return band_state(n_cm, temp, mass_e)[1] + band_state(n_cm, temp, mass_h)[1]


def heating_per_fraction(n_cm, fraction=1e-4):
    """Temperature rise divided by lost fraction, at fixed total energy."""
    total = gap + pair_kinetic(n_cm, temperature)
    final = brentq(lambda temp: (1 - fraction)
                   * (gap + pair_kinetic(n_cm * (1 - fraction), temp)) - total,
                   temperature - 1, temperature + 5)
    return (final - temperature) / fraction


classical_heating = (gap + 3 * k_ev * temperature) / (3 * k_ev)
dilute_heating = heating_per_fraction(1e16)
dense_heating = heating_per_fraction(density)
assert abs(dilute_heating / classical_heating - 1) < 0.01
eta_e, mean_e = band_state(density, temperature, mass_e)
eta_h, mean_h = band_state(density, temperature, mass_h)

# Test of carrier temperature with phonon cooling; times in ps
relaxation_ps = 0.3        # rough
auger_per_ps = 1e-12 / lifetime


def energy_balance(t, y):
    fraction, energy = y
    events = auger_per_ps * fraction**3
    cooling = (energy - 3 * k_ev * temperature * fraction) / relaxation_ps
    return [-events, gap * events - cooling]


balance = solve_ivp(energy_balance, (0, 10 * relaxation_ps),
                    [1.0, 3 * k_ev * temperature], rtol=1e-11, atol=1e-14)
excess_numeric = balance.y[1, -1] / (3 * k_ev * balance.y[0, -1]) - temperature
excess_temperature = relaxation_ps * auger_per_ps * classical_heating
assert abs(excess_numeric / excess_temperature - 1) < 0.01

# Neglected effects, from rough typical silicon values
low_coefficient = 3e-31    # cm^6/s
silicon_gap = 1.1          # eV
gap_narrowing = 0.08       # eV
phonon_energy = 0.06       # eV
radiative_b = 1e-14        # cm^3/s
defect_lifetime = 1e-6     # s
heat_capacity = 1.7        # J/(cm^3 K)
phonon_rate = 1e13         # net emissions per second
ionisation_scale = 1e11    # s^-1 at 1 eV above threshold, fourth-power law
start_excess = 0.5         # eV above threshold, a generous choice
loss_rate = phonon_energy * phonon_rate
ionisation_chance = quad(lambda x: ionisation_scale * x**4 / loss_rate,
                         0, start_excess)[0]
cooling_time = gap / loss_rate
inverse_ratio = exp(-(gap / (k_ev * temperature) + eta_e + eta_h))
thickness_cm = thickness_nm * 1e-7

print(f"Carrier density n = p: {density:.1e} cm^-3")
print(f"Auger coefficient: {auger_coefficient:.1e} cm^6/s")
print(f"Gap: {gap:.2f} eV; temperature: {temperature:.0f} K")
print(f"Recombination rate: {rate:.3e} cm^-3 s^-1")
print(f"Gap energy: {gap * charge:.4e} J")
print(f"Heating power density: {power:.4e} W/cm^3")
print(f"Heating power density: {power / 1e6:.1f} MW/cm^3")
print(f"Power from stored-energy loss: {power_numeric / 1e6:.2f} MW/cm^3")
print(f"Triples, both densities doubled: factor {ratio_both:.2f}")
print(f"Triples, electrons doubled: factor {ratio_electrons:.2f}")
print(f"Quantum model, mean pairs lost: {lost_pairs:.3f}")
print(f"Quantum model, kinetic gain per lost pair: {energy_per_pair:.4f} eV")
print(f"Auger lifetime: {lifetime * 1e9:.2f} ns")
print(f"Stored gap energy: {stored:.3f} J/cm^3")
print(f"Time to half power: {half_time * 1e9:.2f} ns")
print(f"Heat released in one lifetime: {heat_one_lifetime:.3f} J/cm^3")
print(f"Layer thickness: {thickness_nm:.0f} nm")
print(f"Areal heating power: {power * thickness_cm / 1e3:.2f} kW/cm^2")
print(f"Sustaining current: {charge * rate * thickness_cm / 1e3:.2f} kA/cm^2")
print(f"3kT: {3 * k_ev * temperature:.4f} eV")
print(f"Initial heating, no phonons: {classical_heating * auger_per_ps:.3f} K/ps")
print(f"Dilute Fermi-Dirac / formula: {dilute_heating / classical_heating:.4f}")
print(f"Dense Fermi-Dirac / formula: {dense_heating / classical_heating:.4f}")
print(f"Energy relaxation time (rough): {relaxation_ps:.1f} ps")
print(f"Carrier temperature excess, formula: {excess_temperature:.3f} K")
print(f"Carrier temperature excess, numerical: {excess_numeric:.3f} K")
print(f"Lattice heat capacity (rough): {heat_capacity:.1f} J/(cm^3 K)")
print(f"Lattice heating, sustained: {power / heat_capacity * 1e-6:.0f} K/us")
print(f"Lattice rise, all pairs lost once: {stored / heat_capacity:.2f} K")
print(f"Lower Auger coefficient (rough): {low_coefficient:.1e} cm^6/s")
print(f"Power with it: {power * low_coefficient / auger_coefficient / 1e6:.0f} MW/cm^3")
print(f"Silicon gap (rough): {silicon_gap:.2f} eV")
print(f"Power with that gap: {power * silicon_gap / gap / 1e6:.0f} MW/cm^3")
print(f"Gap narrowing (rough): {gap_narrowing:.2f} eV")
print(f"Power with narrowed gap: {power * (silicon_gap - gap_narrowing) / gap / 1e6:.0f} MW/cm^3")
print(f"Phonon energy (rough): {phonon_energy:.2f} eV")
print(f"Phonon share of gap: {100 * phonon_energy / gap:.0f} percent")
print(f"Band masses e, h (rough): {mass_e:.1f}, {mass_h:.1f} electron masses")
print(f"Fermi levels from band edges e, h: {eta_e:.2f}, {eta_h:.2f} kT")
print(f"Kinetic energy per pair / 3kT: {(mean_e + mean_h) / (3 * k_ev * temperature):.4f}")
print(f"Radiative coefficient (rough): {radiative_b:.0e} cm^3/s")
print(f"Radiative / Auger rate: {radiative_b * density**2 / rate:.1e}")
print(f"Defect lifetime (rough): {defect_lifetime * 1e6:.0f} us")
print(f"Defect / Auger rate: {density / defect_lifetime / rate:.1e}")
print(f"Net phonon emission rate (rough): {phonon_rate:.0e} s^-1")
print(f"Fast-carrier cooling time: {cooling_time * 1e12:.2f} ps")
print(f"Cooling time / Auger lifetime: {cooling_time / lifetime:.1e}")
print(f"Ionisation rate 1 eV above threshold (rough): {ionisation_scale:.0e} s^-1")
print(f"Starting excess above threshold: {start_excess:.1f} eV")
print(f"Impact ionisation chance per fast carrier: {ionisation_chance:.1e}")
print(f"Thermal inverse / Auger rate: {inverse_ratio:.1e}")
print("finished without a failed check")
```

It prints:

```
Carrier density n = p: 1.0e+19 cm^-3
Auger coefficient: 1.0e-30 cm^6/s
Gap: 1.00 eV; temperature: 300 K
Recombination rate: 1.000e+27 cm^-3 s^-1
Gap energy: 1.6022e-19 J
Heating power density: 1.6022e+08 W/cm^3
Heating power density: 160.2 MW/cm^3
Power from stored-energy loss: 160.19 MW/cm^3
Triples, both densities doubled: factor 8.01
Triples, electrons doubled: factor 3.98
Quantum model, mean pairs lost: 0.299
Quantum model, kinetic gain per lost pair: 1.0000 eV
Auger lifetime: 10.00 ns
Stored gap energy: 1.602 J/cm^3
Time to half power: 2.94 ns
Heat released in one lifetime: 0.677 J/cm^3
Layer thickness: 220 nm
Areal heating power: 3.52 kW/cm^2
Sustaining current: 3.52 kA/cm^2
3kT: 0.0776 eV
Initial heating, no phonons: 0.417 K/ps
Dilute Fermi-Dirac / formula: 1.0001
Dense Fermi-Dirac / formula: 1.0428
Energy relaxation time (rough): 0.3 ps
Carrier temperature excess, formula: 0.125 K
Carrier temperature excess, numerical: 0.125 K
Lattice heat capacity (rough): 1.7 J/(cm^3 K)
Lattice heating, sustained: 94 K/us
Lattice rise, all pairs lost once: 0.94 K
Lower Auger coefficient (rough): 3.0e-31 cm^6/s
Power with it: 48 MW/cm^3
Silicon gap (rough): 1.10 eV
Power with that gap: 176 MW/cm^3
Gap narrowing (rough): 0.08 eV
Power with narrowed gap: 163 MW/cm^3
Phonon energy (rough): 0.06 eV
Phonon share of gap: 6 percent
Band masses e, h (rough): 1.1, 1.0 electron masses
Fermi levels from band edges e, h: -0.94, -0.78 kT
Kinetic energy per pair / 3kT: 1.0653
Radiative coefficient (rough): 1e-14 cm^3/s
Radiative / Auger rate: 1.0e-03
Defect lifetime (rough): 1 us
Defect / Auger rate: 1.0e-02
Net phonon emission rate (rough): 1e+13 s^-1
Fast-carrier cooling time: 1.67 ps
Cooling time / Auger lifetime: 1.7e-04
Ionisation rate 1 eV above threshold (rough): 1e+11 s^-1
Starting excess above threshold: 0.5 eV
Impact ionisation chance per fast carrier: 1.0e-03
Thermal inverse / Auger rate: 8.9e-17
finished without a failed check
```
